# Vapour growth rate from film transport and surface reaction in series

When a dilute precursor must first diffuse through a layer of gas and then react at a surface, the steady flux of precursor consumed per unit area is

$$F=C_g\,\frac{h\,k_s}{h+k_s},\qquad h=\frac{D}{\delta},\qquad k_s=k_0\,e^{-E_a/k_BT}.$$

Here $C_g$ is the precursor concentration in the gas stream, $D$ its diffusion coefficient, $\delta$ the thickness of the gas layer, and $k_s$ a first-order reaction coefficient with prefactor $k_0$ and activation energy $E_a$. Both $h$ and $k_s$ have the dimension of a velocity. If $h$ does not depend on temperature, $E_a>0$ and $k_0>h$, the two coefficients are equal at one temperature,

$$T^*=\frac{E_a}{k_B\ln(k_0/h)}.$$

At $T^*$ the flux is $hC_g/2$, half of what either process would allow if the other offered no resistance.

To derive the flux, let $z$ measure the distance from the surface into the gas. The boundary layer is represented by a stagnant film, $0<z<\delta$, with the stream keeping the concentration at $C_g$ at its outer edge. The precursor is so dilute that its consumption sets up no appreciable flow of the gas as a whole, the film is at one temperature, and no precursor is lost by reaction within the gas. Fick's law gives the flux in the direction of increasing $z$ as $-D\,dC/dz$. Growth needs the flux towards the surface, in the opposite direction, so

$$F=+D\,\frac{dC}{dz}.$$

In the steady state no precursor accumulates between any two planes in the film. Hence $F$ is the same at every $z$, and since $D$ is uniform, so is $dC/dz$. The profile is a straight line from the surface value $C_s$ to $C_g$:

$$F=D\,\frac{C_g-C_s}{\delta}=h\,(C_g-C_s).$$

The second relation comes from the surface. For an irreversible first-order reaction on a bare, uniformly reactive surface, the consumption is proportional to the concentration just above it, $F=k_sC_s$. What arrives must be consumed, so

$$h(C_g-C_s)=k_sC_s .$$

Moving the terms in $C_s$ to one side gives $hC_g=(h+k_s)C_s$, and therefore

$$C_s=C_g\,\frac{h}{h+k_s},\qquad F=k_sC_s=C_g\,\frac{h\,k_s}{h+k_s}.$$

Dividing $C_g$ by $F$ shows the structure of the result:

$$\frac{C_g}{F}=\frac{h+k_s}{h\,k_s}=\frac1h+\frac1{k_s}.$$

The concentration plays the part of a voltage, the flux that of a current, and $1/h$ and $1/k_s$ are resistances in series. If $k_s\ll h$, the concentration hardly drops across the film and $F\approx k_sC_g$: growth is limited by the reaction. If $k_s\gg h$, the surface is nearly emptied of precursor and $F\approx hC_g$: growth is limited by transport. The smaller coefficient controls the rate because it belongs to the larger resistance.

A two-dimensional material is most naturally measured in layers. Let one complete layer contain $N_s$ metal atoms per unit area, let each reacted molecule deliver one metal atom, and let the chalcogen be in excess, so that its supply does not enter. The growth rate in layers per unit time is then $F/N_s$. With a layer spacing $a$, the equivalent thickness rate is

$$G=\frac{aF}{N_s}=\frac{a\,C_g}{N_s}\,\frac{h\,k_s}{h+k_s}.$$

For less than one layer, $G$ is an average thickness, since the film then consists of covered and bare areas.

The crossover follows from setting $k_s=h$:

$$k_0e^{-E_a/k_BT^*}=h
\quad\Longrightarrow\quad
\frac{E_a}{k_BT^*}=\ln\frac{k_0}{h}.$$

Solving for $T^*$ gives the expression stated at the start. For $E_a>0$, $k_s$ rises steadily from zero at low temperature towards $k_0$ at high temperature. It therefore crosses a constant $h$ once if $k_0>h$. If $k_0\le h$, it stays below $h$ at every finite temperature and there is no crossover. The concentration $C_g$ has dropped out because both steps are of first order; a reaction of another order would make the crossover depend on the precursor pressure.

Nothing abrupt happens at $T^*$, and the growth rate has no maximum there. To see how gradual the change is, divide $k_s(T)$ by $h=k_s(T^*)$:

$$\frac{k_s}{h}=\exp\!\left[\frac{E_a}{k_B}\left(\frac1{T^*}-\frac1T\right)\right].$$

Taking the logarithm, the temperature $T_r$ at which $k_s/h$ has a chosen value $r$ obeys

$$\frac1{T_r}=\frac1{T^*}-\frac{k_B}{E_a}\ln r .$$

The interval from $r=0.1$ to $r=10$ is a convenient measure of the width. At its lower end the film carries $k_s/(h+k_s)=1/11$ of the total resistance, and at its upper end $10/11$.

The slope of an Arrhenius plot shows the same change. Define the apparent activation energy by $E_{app}=-d\ln F/d\beta$, with $\beta=1/k_BT$. For constant $C_g$ and $h$,

$$\ln F=\ln(C_gh)+\ln k_s-\ln(h+k_s).$$

Since $dk_s/d\beta=-E_ak_s$, differentiation gives

$$E_{app}=E_a-\frac{E_ak_s}{h+k_s}=E_a\,\frac{h}{h+k_s}.$$

It falls from $E_a$ in the reaction limit to zero in the transport limit and equals $E_a/2$ at $T^*$. An activation energy read from data near the crossover is thus not that of the surface reaction.

Consider now a model growth with $D=0.50\ \mathrm{cm^2/s}$, $\delta=0.50$ cm, $k_0=5000$ cm/s and $E_a=0.65$ eV. The transport coefficient is $h=0.50/0.50=1.0$ cm/s, and $\ln(k_0/h)=\ln 5000=8.517$. With $k_B=8.617\times10^{-5}$ eV/K,

$$T^*=\frac{0.65}{(8.617\times10^{-5})(8.517)}\ \mathrm K\approx 886\ \mathrm K,$$

or about 612 °C. The ratio $k_s/h$ is 0.1 at 697 K and 10 at 1214 K, so the change of regime extends over some 500 K. A reactor run within 100 K of this $T^*$ is in neither limit.

For the rate itself, take a precursor pressure of $3.0\times10^{-4}$ Torr. At a reference temperature of 900 K the ideal-gas law gives $C_g=3.22\times10^{12}\ \mathrm{cm^{-3}}$, which is at first held fixed as the temperature is varied. At $T^*$,

$$F=\tfrac12(1.0)(3.22\times10^{12})=1.61\times10^{12}\ \mathrm{cm^{-2}\,s^{-1}}.$$

With $N_s=1.0\times10^{15}\ \mathrm{cm^{-2}}$, one layer's worth of metal arrives in $N_s/F=621$ s, a little over ten minutes. For $a=0.65$ nm the equivalent thickness rate is 0.063 nm/min. At other temperatures, with $h$ and $C_g$ unchanged, the model gives:

| $T$ (K) | $k_s$ (cm/s) | layers/min | $E_{app}$ (eV) |
|---:|---:|---:|---:|
| 700 | 0.105 | 0.018 | 0.588 |
| 800 | 0.402 | 0.055 | 0.464 |
| 886 | 1.00 | 0.097 | 0.325 |
| 1000 | 2.65 | 0.140 | 0.178 |
| 1200 | 9.31 | 0.174 | 0.063 |

Between 700 and 1200 K the reaction coefficient grows about ninetyfold, but the growth rate grows less than tenfold. The difference is the resistance of the film, which the hotter surface cannot remove.

The position of the crossover depends on the gas flow as well as on the chemistry. Writing $1/T^*=(k_B/E_a)(\ln k_0-\ln h)$ and differentiating at fixed $k_0$ and $E_a$,

$$-\frac{dT^*}{T^{*2}}=-\frac{k_B}{E_a}\,d\ln h
\quad\Longrightarrow\quad
\frac{dT^*}{d\ln h}=\frac{k_BT^{*2}}{E_a}.$$

This is 104 K in the example. Doubling $h$ moves $T^*$ from 886 to 964 K: better transport leaves the reaction in control up to a higher temperature. The growth rate responds to $h$ according to

$$\frac{\partial\ln F}{\partial\ln h}=1-\frac{h}{h+k_s}=\frac{k_s}{h+k_s}.$$

At $T^*$ a small fractional change in $h$ therefore produces half that fractional change in rate. At lower temperature the rate is less sensitive to uneven gas flow; in exchange, $E_{app}$ is larger, and so is $d\ln F/dT=E_{app}/(k_BT^2)$, which makes the rate more sensitive to uneven heating. Which choice gives the more uniform rate depends on the sizes of the two variations in the reactor concerned, each multiplied by its own sensitivity.

The first simplification to examine is the constancy of $h$ and $C_g$. At fixed total pressure, a reasonable description of gas diffusion is $D\propto T^{1.75}$, so for fixed $\delta$ one has $h\propto T^{1.75}$. At fixed precursor pressure, $C_g\propto1/T$. Because $d\beta=-dT/(k_BT^2)$, the operation $-d/d\beta$ is the same as $k_BT\,d/d\ln T$. Applied to $\ln h$ it gives $1.75k_BT$, and applied to $\ln C_g$ it gives $-k_BT$. Differentiating $\ln F=\ln C_g+\ln h+\ln k_s-\ln(h+k_s)$ term by term,

$$E_{app}=-k_BT+1.75k_BT+E_a-\frac{1.75k_BT\,h+E_ak_s}{h+k_s},$$

and collecting terms over the common denominator,

$$E_{app}=\frac{E_ah+1.75k_BT\,k_s}{h+k_s}-k_BT .$$

In the transport limit this tends to $0.75k_BT$: the plateau is not quite flat but rises weakly with temperature. If $D$ has its stated value at 900 K, the equation $k_s(T)=h(T)$ is satisfied at 882 K, only 4 K below the simple result. The shift is small because the reference temperature lies close to the crossover. The apparent energy there is 0.316 eV, near the simple value $E_a/2=0.325$ eV. Away from the reference temperature the rate changes more: it is 22% above the constant-coefficient rate at 700 K and 17% above it at 1200 K. At 700 K the denser precursor outweighs the slower diffusion; at 1200 K the faster diffusion outweighs the thinner precursor.

A larger correction arises because a monolayer covers the surface on which it grows. Suppose that the precursor reacts on the bare substrate alone and that a fraction $\theta$ of the area is covered, with the bare area spread finely and at random. Then $k_s$ becomes $k_s(1-\theta)$, and

$$\frac{d\theta}{dt}=\frac{C_g}{N_s}\,\frac{h\,k_s(1-\theta)}{h+k_s(1-\theta)}.$$

Inverting both sides separates the two resistances:

$$dt=\frac{N_s}{C_g}\left[\frac1h+\frac1{k_s(1-\theta)}\right]d\theta .$$

Integration from an empty surface gives

$$t=\frac{N_s}{C_g}\left[\frac{\theta}{h}-\frac{\ln(1-\theta)}{k_s}\right].$$

At $T^*$, where $h=k_s=1.0$ cm/s, reaching $\theta=0.9$ takes

$$t=\frac{1.0\times10^{15}}{3.22\times10^{12}}\,(0.90+2.30)\ \mathrm s\approx 995\ \mathrm s,$$

against 559 s at the constant initial rate. The time is longer by a factor of 1.78, and in this model it grows without bound as $\theta\to1$. The value of $T^*$ obtained above thus belongs to the initial surface. As sites fill, the effective prefactor $k_0(1-\theta)$ falls, and the crossover moves to higher temperature. A layer that grows by attachment at the edges of islands follows another law, because its reactive sites are first created and later lost.

The fixed film also hides the fact that a boundary layer thickens along the wafer. A simple model of this has gas moving at uniform speed $u$ along $x$, with diffusion across the stream:

$$u\,\frac{\partial C}{\partial x}=D\,\frac{\partial^2C}{\partial z^2}.$$

For a perfectly absorbing surface, try a profile that depends on $\eta=z/(2\sqrt{Dx/u})$ alone. The left side becomes $-(u\eta/2x)\,C'(\eta)$ and the right side $(u/4x)\,C''(\eta)$, so $C''=-2\eta C'$ and $C'\propto e^{-\eta^2}$. With $C=0$ at the surface and $C_g$ far away, $C=C_g\,\mathrm{erf}\,\eta$. Its slope at the surface gives the local flux, which is then averaged over a wafer of length $L$:

$$F(x)=C_g\sqrt{\frac{Du}{\pi x}},\qquad
\frac1L\int_0^LF\,dx=2C_g\sqrt{\frac{Du}{\pi L}} .$$

The mean transport coefficient equals that of the fixed film if $h=2\sqrt{Du/\pi L}$, or $u=\pi Lh^2/(4D)$. For $L=5.0$ cm this is 7.85 cm/s. Keeping that speed but giving the surface its finite $k_s=1.0$ cm/s, a numerical solution yields a mean flux about 5% above the fixed-film value at $T^*$. In this uniform flow the film formula is therefore good for the average, but it says nothing about uniformity. In this equation the surface at the leading edge still sees $C_g$, so the flux is $k_sC_g$, twice the film value; at the trailing edge it has fallen to 0.79 of the film value. Diffusion along the stream, which the equation leaves out, somewhat lowers the first value and slightly raises the second. Real gas is also slowed near the wall, which lowers the flux for a given mean speed; this uniform-flow estimate leaves that out. The effect is larger than the 5% just found: with a parabolic velocity profile of the same mean speed in a channel 3.0 cm high, the mean flux is about 15% below the fixed-film value.

The same calculation gives the precursor used up. In a channel of height $H=3.0$ cm, the consumed fraction is the mean flux times $L$, divided by the supply $uHC_g$. It comes to 11% in the uniform flow, so a second wafer downstream would receive a poorer gas.

Several other assumptions hold comfortably for these numbers. Starting from a film empty of precursor at $T^*$, the surface flux reaches 99% of its steady value in about 0.61 s, much less than the 621 s needed per layer, so the steady profile can follow the growth. At a total pressure of 760 Torr the precursor mole fraction is about $4\times10^{-7}$, which justifies neglecting the flow caused by its consumption. The simple estimate $3D/\bar v$, with $\bar v$ the mean molecular speed for a mass of 250 u, puts the mean free path at roughly 550 nm. This is too long for a heavy molecule in a lighter gas, which keeps much of its direction after each collision, but even so it is far below $\delta$. Finally, no more molecules can react than strike the surface. When only a small fraction of collisions leads to reaction, kinetic theory gives $C_s\bar v/4$ for the striking flux, so $k_s$ must then be far below $\bar v/4\approx6800$ cm/s. The value 1.0 cm/s at $T^*$ corresponds to a reaction in about one collision in 6800.

These parameters are round values meant to lie in the rough regime of atmospheric-pressure metal-organic growth, in nitrogen or argon, of a disulfide monolayer on a HfO₂ gate oxide. The oxide enters through $k_s$, which belongs to its bare surface; $k_0$ and $E_a$ are assumed, not measured on HfO₂, and they are the least certain inputs. Since $T^*\propto E_a$ at fixed $k_0/h$, a 10% change in $E_a$ alone moves $T^*$ by about 89 K. The calculated crossover is hot for a finished device: completed transistors and wiring underneath limit later processing to roughly 700 K, and amorphous HfO₂ films can crystallise at temperatures below this $T^*$. At 700 K the model is mainly limited by reaction and needs about 55 minutes per layer at the initial rate with $h$ and $C_g$ held constant, or about 45 minutes if the pressures are held fixed instead. At $T^*$, site blocking lengthens the time to 90% coverage by a factor of 1.78 in the fixed-film model. Nucleation, edge growth, reverse reaction and decomposition of the precursor in hot gas are not sized, because they require further kinetic data. The last can be serious for metal carbonyls, and $C_g$ must then be the concentration that survives to the edge of the film, not the one supplied at the inlet. Decomposition inside the hot film further lowers the flux of intact precursor, and the series formula does not include it. Both remarks describe the growth rate only if the fragments are lost; fragments that react at the surface more readily than the parent molecule raise the metal flux instead, most strongly in the reaction-limited regime. The main values are in the numerical output.

## Table of computed values

```
INPUTS (round model values)
diffusion coefficient D = 0.50 cm2/s
film thickness delta = 0.50 cm
reaction prefactor k0 = 5000 cm/s
activation energy Ea = 0.65 eV
reference temperature = 900 K
total pressure = 760 Torr
precursor pressure = 3.0e-04 Torr
metal atoms per layer Ns = 1.0e+15 cm^-2
layer spacing = 0.65 nm
precursor mass = 250 u
CROSSOVER
transport coefficient h = 1.000 cm/s
gas concentration Cg = 3.219e+12 cm^-3
ln(k0/h) = 8.5172
Tstar = 885.6 K = 612.5 C
Cs/Cg at Tstar = 0.5000
flux at Tstar = 1.609e+12 cm^-2 s^-1
thickness rate at Tstar = 0.0628 nm/min
time per layer at constant rate = 621 s
T at ks/h=0.1: 697.1 K
T at ks/h=10: 1213.7 K
dTstar/dln(h) = 104.0 K
Tstar if h is doubled = 964.1 K
T (K), ks (cm/s), rate (layers/min), apparent energy (eV)
700.0, 0.1045, 0.01827, 0.5885
800.0, 0.4019, 0.05537, 0.4636
885.6, 1.0000, 0.09656, 0.3250
1000.0, 2.6492, 0.14021, 0.1781
1200.0, 9.3130, 0.17440, 0.0630
NEGLECTED EFFECTS
exponent of T in h at fixed pressure = 1.75
crossing with h(T) = 881.9 K
apparent energy there, fixed pressures = 0.3155 eV
fixed-pressure/basic rate, 700 K = 1.222
fixed-pressure/basic rate, 1200 K = 1.167
time to coverage 0.9, no blocking = 559 s
same coverage with site blocking = 995 s
blocking time ratio = 1.779
wafer length = 5.0 cm
channel height = 3.0 cm
matched uniform gas speed = 7.85 cm/s
developing/fixed film mean flux = 1.049
trailing-edge/fixed film flux = 0.790
precursor consumed over wafer = 11.1 %
film time to 99% steady flux = 0.62 s
precursor mole fraction = 3.95e-07
mean free path estimate = 548 nm
collision ceiling on ks = 6847 cm/s
```
